# Germanium Acceptor under Large [001] Compression: Hole Masses and Variational Binding: a numerical check

```python
# Result under test: for Ge under [001] compression, with strain splitting s
# far above the acceptor binding and far below the spin-orbit splitting D,
# the top valence band has masses (in free-electron masses)
#   m_par = 1/(g1+2*g2),  m_perp = 1/(g1-g2),
# and the trial function exp(-sqrt(rho^2/a^2+z^2/b^2)) binds a hole by
#   R*max_t 3*J(t)^2/(2+A/t^2),  t=b/a, A=m_perp/m_par,
#   J=arccosh(t)/sqrt(t^2-1),  R=Q^2*m_perp/(4*C).
# g1,g2,g3: Luttinger parameters; C=hbar^2/(2 m0); Q=e^2/(4 pi eps0 kappa).
# Hole energies count upward. Energies in meV, lengths in nm.
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, null_space, block_diag
from scipy.optimize import minimize, minimize_scalar
from scipy.special import gamma

# Rough typical inputs for germanium and a stressed Ge:Ga detector
g1, g2, g3 = 13.38, 4.24, 5.69
kappa, spin_orbit = 15.4, 290.0
deformation_b = -2300.0                 # meV
c11, c12 = 129.0, 48.0                  # GPa
stress_example = 0.6                    # GPa, compressive
temperature, density, bias = 2.0, 2e14, 0.1   # K, cm^-3, V/cm

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21
Q_vacuum = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12
Q = Q_vacuum / kappa
PAIRS = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]


def splitting(stress):
    """Strain splitting from the elastic response to stress along z."""
    stiffness = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
    strain = np.linalg.solve(stiffness, [0.0, 0.0, -stress])
    return 2 * deformation_b * (strain[2] - strain[0])


# Four-band Hamiltonian from spin-3/2 matrices, order m = 3/2, 1/2, -1/2, -3/2
m_values = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(15 / 4 - m_values[1:] * (m_values[1:] + 1)), 1)
Jx = (raising + raising.T) / 2
Jy = (raising - raising.T) / 2j
Jz = np.diag(m_values)
J_matrices = [Jx, Jy, Jz]
kinetic4 = []
for i, j in PAIRS:
    if i == j:
        term = (g1 + 2.5 * g2) * np.eye(4) - 2 * g2 * J_matrices[i] @ J_matrices[i]
    else:
        term = -2 * g3 * (J_matrices[i] @ J_matrices[j] + J_matrices[j] @ J_matrices[i])
    kinetic4.append(C * term)
signs4 = [-1, 1, -1, 1]


def edge4(s):
    return s / 2 * (Jz @ Jz - 1.25 * np.eye(4))


# Six-band Hamiltonian from p orbitals X, Y, Z times spin up, down
kinetic6 = []
for i, j in PAIRS:
    orbital = np.zeros((3, 3))
    if i == j:
        orbital += (g1 - 2 * g2) * np.eye(3)
        orbital[i, i] += 6 * g2
    else:
        orbital[i, j] = orbital[j, i] = 6 * g3
    kinetic6.append(C * np.kron(orbital, np.eye(2)))
signs6 = [-1, 1, -1, 1, 1, -1]
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
L_dot_sigma = np.zeros((6, 6), complex)
for i in range(3):
    L_i = np.zeros((3, 3), complex)
    L_i[(i + 1) % 3, (i + 2) % 3] = -1j
    L_i[(i + 2) % 3, (i + 1) % 3] = 1j
    L_dot_sigma += np.kron(L_i, pauli[i])


def edge6(s, D):
    strain_part = np.kron(np.diag([s / 2, s / 2, -s]), np.eye(2))
    return strain_part + D / 3 * (np.eye(6) - L_dot_sigma)


def lowest(kinetic, edge, k):
    h = edge + sum(K * k[i] * k[j] for K, (i, j) in zip(kinetic, PAIRS))
    return np.linalg.eigvalsh(h)[0]


def inverse_mass(kinetic, edge, axis, step=1e-3):
    k = np.zeros(3)
    k[axis] = step
    return (lowest(kinetic, edge, k) - lowest(kinetic, edge, 0 * k)) / (C * step**2)


def inverse_masses_mixed(s, D):
    """Parallel and perpendicular inverse masses from the p_z weight."""
    d = D / 6 + 0.75 * s
    w = 0.5 * (1 + d / np.sqrt(d * d + 2 * D * D / 9))
    return g1 - 2 * g2 + 6 * g2 * w, g1 - 2 * g2 + 3 * g2 * (1 - w), w


# ---- Gaussian basis: even solid harmonics times exp(-zeta r^2) ----
def moment(powers, p):
    if any(q % 2 for q in powers):
        return 0.0
    return np.prod([gamma((q + 1) / 2) for q in powers]) * p ** (-(sum(powers) + 3) / 2)


def gradient(mono, axis, zeta):
    up = list(mono)
    up[axis] += 1
    terms = [(-2 * zeta, up)]
    if mono[axis] > 0:
        down = list(mono)
        down[axis] -= 1
        terms.append((mono[axis], down))
    return terms


def build_basis(lmax, smallest, ratio, count):
    zeta = smallest * ratio ** np.arange(count)
    z1, z2 = zeta[:, None], zeta[None, :]
    p = z1 + z2
    monos = [m for l in range(0, lmax + 1, 2)
             for m in product(range(l + 1), repeat=3) if sum(m) == l]
    index = {m: n for n, m in enumerate(monos)}
    raw = np.zeros((8, len(monos), len(monos), count, count))
    for A, u in enumerate(monos):
        for B, v in enumerate(monos):
            total = sum(u) + sum(v)
            s = moment([x + y for x, y in zip(u, v)], p)
            raw[0, A, B] = s
            raw[1, A, B] = s * np.sqrt(p) * gamma(total / 2 + 1) / gamma(total / 2 + 1.5)
            for q, (i, j) in enumerate(PAIRS):
                for c1, du in gradient(u, i, z1):
                    for c2, dv in gradient(v, j, z2):
                        value = moment([x + y for x, y in zip(du, dv)], p)
                        raw[2 + q, A, B] += c1 * c2 * value
    columns, odd = [], []
    for l in range(0, lmax + 1, 2):
        for parity in (0, 1):
            group = [m for m in monos if sum(m) == l and m[2] % 2 == parity]
            if not group:
                continue
            laplacian = np.zeros((len(monos), len(group)))
            for n, m in enumerate(group):
                for axis in range(3):
                    if m[axis] > 1:
                        low = list(m)
                        low[axis] -= 2
                        laplacian[index[tuple(low)], n] += m[axis] * (m[axis] - 1)
            for vector in null_space(laplacian).T:
                column = np.zeros(len(monos))
                column[[index[m] for m in group]] = vector
                columns.append(column)
                odd.append(parity)
    T = np.array(columns).T
    size = T.shape[1] * count
    mats = np.einsum('ma,qmnij,nb->qaibj', T, raw, T, optimize=True).reshape(8, size, size)
    norm = 1 / np.sqrt(np.diag(mats[0]))
    return mats * norm[:, None] * norm[None, :], np.repeat(odd, count)


def binding(kinetic, edge, signs, basis, coulomb=Q):
    """Binding energy below the band edge, one member of the Kramers pair."""
    mats, odd = basis
    picks = [np.where(odd == (0 if s > 0 else 1))[0] for s in signs]
    rows = []
    for c, pc in enumerate(picks):
        row = []
        for d, pd in enumerate(picks):
            ix = np.ix_(pc, pd)
            block = edge[c, d] * mats[0][ix]
            for q in range(6):
                if abs(kinetic[q][c, d]) > 1e-12:
                    block = block + kinetic[q][c, d] * mats[2 + q][ix]
            if c == d:
                block = block - coulomb * mats[1][ix]
            row.append(block)
        rows.append(row)
    overlap = block_diag(*[mats[0][np.ix_(x, x)] for x in picks])
    ground = eigh(np.block(rows), overlap, eigvals_only=True, subset_by_index=[0, 0])[0]
    return np.linalg.eigvalsh(edge)[0] - ground


def one_band(inv_par, inv_perp, basis, coulomb=Q):
    values = [inv_perp, inv_perp, inv_par, 0, 0, 0]
    return binding([np.array([[C * v]]) for v in values], np.zeros((1, 1)), [1], basis, coulomb)


# ---- Band masses ----
s_example = splitting(stress_example)
assert s_example > 0
assert abs(s_example + 2 * deformation_b * stress_example / (c11 - c12)) < 1e-9
inv_par, inv_perp = g1 + 2 * g2, g1 - g2
m_par, m_perp = 1 / inv_par, 1 / inv_perp
for kin, edge in ((kinetic4, edge4(s_example)), (kinetic6, edge6(s_example, 1e7))):
    assert abs(inverse_mass(kin, edge, 2) / inv_par - 1) < 1e-3
    assert abs(inverse_mass(kin, edge, 0) / inv_perp - 1) < 1e-3
assert abs(inverse_mass(kinetic4, edge4(-s_example), 2) / (g1 - 2 * g2) - 1) < 1e-3
k_test = np.array([0.03, 0.02, 0.05])
assert abs(lowest(kinetic4, edge4(s_example), k_test)
           - lowest(kinetic6, edge6(s_example, 1e7), k_test)) < 1e-3
mixed_par, mixed_perp, pz_weight = inverse_masses_mixed(s_example, spin_orbit)
for s in (s_example, 300.0):
    expected = inverse_masses_mixed(s, spin_orbit)
    assert abs(inverse_mass(kinetic6, edge6(s, spin_orbit), 2) / expected[0] - 1) < 1e-3
    assert abs(inverse_mass(kinetic6, edge6(s, spin_orbit), 0) / expected[1] - 1) < 1e-3
far_par = inverse_mass(kinetic6, edge6(1e6, spin_orbit), 2)
far_perp = inverse_mass(kinetic6, edge6(1e6, spin_orbit), 0)
assert abs(far_par / (g1 + 4 * g2) - 1) < 2e-3
assert abs(far_perp / (g1 - 2 * g2) - 1) < 2e-3

# ---- Variational binding ----
anisotropy = m_perp / m_par
rydberg = Q**2 * m_perp / (4 * C)


def J_factor(t):
    return np.arccosh(t) / np.sqrt(t * t - 1)


def f_factor(t):
    return 3 * J_factor(t)**2 / (2 + anisotropy / t**2)


best = minimize_scalar(lambda t: -f_factor(t), bounds=(1.01, 3), method='bounded',
                       options={'xatol': 1e-9})
t_best = best.x
trial_binding = rydberg * f_factor(t_best)
a_best = 2 * C * (2 + anisotropy / t_best**2) / (3 * m_perp * Q * J_factor(t_best))
b_best = t_best * a_best

node_r, weight_r = np.polynomial.legendre.leggauss(160)
node_u, weight_u = np.polynomial.legendre.leggauss(40)


def quadrature_energy(radii):
    """Energy of the trial function by direct integration, numerical gradient."""
    a, b = np.abs(radii)
    r_max = 25 * max(a, b)
    r = (node_r[:, None] + 1) * r_max / 2
    u = (node_u[None, :] + 1) / 2
    rho, z = r * np.sqrt(1 - u * u), r * u
    weight = weight_r[:, None] * weight_u[None, :] * r * r

    def F(x, y):
        return np.exp(-np.sqrt(x * x / a**2 + y * y / b**2))
    h = 1e-3
    d_rho = (F(rho + h, z) - F(rho - h, z)) / (2 * h)
    d_z = (F(rho, z + h) - F(rho, z - h)) / (2 * h)
    density_F = F(rho, z)**2
    integrand = C * (inv_perp * d_rho**2 + inv_par * d_z**2) - Q * density_F / r
    return np.sum(weight * integrand) / np.sum(weight * density_F)


search = minimize(quadrature_energy, [8.0, 8.0], method='Nelder-Mead',
                  options={'xatol': 1e-4, 'fatol': 1e-8})
assert abs(quadrature_energy([a_best, b_best]) + trial_binding) < 1e-3
assert abs(search.fun + trial_binding) < 1e-3
assert abs(abs(search.x[0]) - a_best) < 0.05 and abs(abs(search.x[1]) - b_best) < 0.05

# ---- Accurate one-band result; four- and six-band results with lmax 4 ----
# The four- and six-band bindings are not converged to all printed digits:
# larger lmax and finer exponents raise them by about 0.1 and 0.2 meV without
# stress, and by about 0.02 and 0.06 meV at 0.6 GPa.
standard = build_basis(4, 2e-4, 2.6, 10)
angular = build_basis(6, 2e-4, 2.6, 10)
radial = build_basis(4, 1.5e-4, 2.0, 15)
sharp = build_basis(6, 1.5e-4, 1.9, 18)
hydrogenic = Q**2 / (4 * C * g1)
hydrogenic_basis = one_band(g1, g1, sharp)
assert abs(hydrogenic_basis / hydrogenic - 1) < 1e-4
accurate = one_band(inv_par, inv_perp, sharp)
accurate_small = one_band(inv_par, inv_perp, standard)
assert 0 < accurate - trial_binding < 0.02 * accurate
assert abs(accurate - accurate_small) < 0.02

stresses = [0.0, 0.3, stress_example, 1.0]
four = [binding(kinetic4, edge4(splitting(x)), signs4, standard) for x in stresses]
six = [binding(kinetic6, edge6(splitting(x), spin_orbit), signs6, standard) for x in stresses]
assert all(x > y for x, y in zip(four, four[1:]))
large_s = [100.0, 1000.0, 10000.0]
large_four = [binding(kinetic4, edge4(s), signs4, standard) for s in large_s]
excess = [x - accurate_small for x in large_four]
assert excess[0] > excess[1] > excess[2] > 0 and excess[2] < 0.03
mass_only = one_band(mixed_par, mixed_perp, sharp)
edge_example = edge6(s_example, spin_orbit)
shift_angular = binding(kinetic6, edge_example, signs6, angular) - six[2]
shift_radial = binding(kinetic6, edge_example, signs6, radial) - six[2]
assert abs(shift_angular) < 0.05 and abs(shift_radial) < 0.05

# ---- Sizes of other neglected effects ----
other_kappa = 16.0
kappa_binding = trial_binding * (kappa / other_kappa)**2
assert abs(one_band(inv_par, inv_perp, sharp, Q_vacuum / other_kappa)
           / accurate - (kappa / other_kappa)**2) < 1e-3
thermal = sc.k * temperature / sc.e * 1e3
spacing = density ** (-1 / 3) * 1e7
neighbour = Q / spacing
bias_drop = bias * 1e3 * 1e-7 * b_best
photon = sc.h * sc.c / sc.e * 1e9

print(f"Luttinger parameters g1, g2, g3: {g1}, {g2}, {g3}")
print(f"kappa: {kappa}; spin-orbit splitting: {spin_orbit:.0f} meV")
print(f"b: {deformation_b/1000:.1f} eV; C11, C12: {c11:.0f}, {c12:.0f} GPa")
print(f"C = hbar^2/2m0: {C:.3f} meV nm^2; Q: {Q:.3f} meV nm")
print(f"Inverse masses par, perp: {inv_par:.2f}, {inv_perp:.2f}")
print(f"Limit masses par, perp: {m_par:.4f}, {m_perp:.4f} m0")
print(f"Masses if s >> D, par, perp: {1/far_par:.4f}, {1/far_perp:.4f} m0")
print(f"Mass ratio A: {anisotropy:.4f}; scale R: {rydberg:.4f} meV")
for t in (1.2, t_best, 1.5):
    print(f"t = {t:.4f}: J = {J_factor(t):.5f}, f = {f_factor(t):.5f}")
print(f"Trial radii a, b: {a_best:.3f}, {b_best:.3f} nm")
print(f"Variational binding, ideal limit: {trial_binding:.4f} meV")
print(f"Same by quadrature and 2D search: {-search.fun:.4f} meV")
print(f"Accurate one-band binding: {accurate:.4f} meV")
print(f"Trial shortfall: {100*(1-trial_binding/accurate):.2f} percent")
print(f"One-band shift, small to large basis: {accurate-accurate_small:.5f} meV")
print(f"Isotropic check, mass 1/g1: exact {hydrogenic:.5f}, basis {hydrogenic_basis:.5f} meV")
print(f"Threshold wavelength, ideal limit: {photon/trial_binding:.0f} um")
for x, e4, e6 in zip(stresses, four, six):
    print(f"{x:.1f} GPa: s = {splitting(x):.2f}, four-band {e4:.3f}, six-band {e6:.3f} meV")
for s, e4 in zip(large_s, large_four):
    print(f"Four-band binding at s = {s:.0f} meV: {e4:.4f} meV")
print(f"At {stress_example} GPa: s/binding = {s_example/trial_binding:.2f}, s/D = {s_example/spin_orbit:.3f}")
print(f"p_z weight at {stress_example} GPa: {pz_weight:.4f} (limit {2/3:.4f})")
print(f"Edge masses at {stress_example} GPa par, perp: {1/mixed_par:.4f}, {1/mixed_perp:.4f} m0")
print(f"One-band binding with those masses: {mass_only:.4f} meV")
print(f"Six-band shift, lmax 4 to 6: {shift_angular:.4f} meV")
print(f"Six-band shift, finer exponents: {shift_radial:.4f} meV")
print(f"Six-band threshold at {stress_example} GPa: {photon/six[2]:.0f} um")
print(f"Variational binding if kappa = {other_kappa:.0f}: {kappa_binding:.4f} meV")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.3f} meV")
print(f"Acceptor density: {density:.1e} cm^-3; spacing: {spacing:.0f} nm")
print(f"Coulomb energy of an ion at that spacing: {neighbour:.3f} meV")
print(f"Bias {bias} V/cm: energy drop over b = {bias_drop:.2e} meV")
print("verified")
```

Printed output:

```
Luttinger parameters g1, g2, g3: 13.38, 4.24, 5.69
kappa: 15.4; spin-orbit splitting: 290 meV
b: -2.3 eV; C11, C12: 129, 48 GPa
C = hbar^2/2m0: 38.100 meV nm^2; Q: 93.504 meV nm
Inverse masses par, perp: 21.86, 9.14
Limit masses par, perp: 0.0457, 0.1094 m0
Masses if s >> D, par, perp: 0.0330, 0.2041 m0
Mass ratio A: 2.3917; scale R: 6.2767 meV
t = 1.2000: J = 0.93825, f = 0.72139
t = 1.3688: J = 0.89274, f = 0.72972
t = 1.5000: J = 0.86082, f = 0.72577
Trial radii a, b: 9.112, 12.473 nm
Variational binding, ideal limit: 4.5803 meV
Same by quadrature and 2D search: 4.5803 meV
Accurate one-band binding: 4.5820 meV
Trial shortfall: 0.04 percent
One-band shift, small to large basis: 0.00063 meV
Isotropic check, mass 1/g1: exact 4.28769, basis 4.28768 meV
Threshold wavelength, ideal limit: 271 um
0.0 GPa: s = 0.00, four-band 10.113, six-band 10.525 meV
0.3 GPa: s = 17.04, four-band 7.340, six-band 7.767 meV
0.6 GPa: s = 34.07, four-band 6.239, six-band 6.681 meV
1.0 GPa: s = 56.79, four-band 5.624, six-band 6.121 meV
Four-band binding at s = 100 meV: 5.1825 meV
Four-band binding at s = 1000 meV: 4.6445 meV
Four-band binding at s = 10000 meV: 4.5880 meV
At 0.6 GPa: s/binding = 7.44, s/D = 0.117
p_z weight at 0.6 GPa: 0.7377 (limit 0.6667)
Edge masses at 0.6 GPa par, perp: 0.0423, 0.1214 m0
One-band binding with those masses: 4.7296 meV
Six-band shift, lmax 4 to 6: 0.0477 meV
Six-band shift, finer exponents: 0.0052 meV
Six-band threshold at 0.6 GPa: 186 um
Variational binding if kappa = 16: 4.2432 meV
Thermal energy at 2 K: 0.172 meV
Acceptor density: 2.0e+14 cm^-3; spacing: 171 nm
Coulomb energy of an ion at that spacing: 0.547 meV
Bias 0.1 V/cm: energy drop over b = 1.25e-04 meV
verified
```
